# Width of an Infinite Quantum Well Absorbing at 10 Micrometres: a program that tests the result

```python
"""
Result under test: a hard-wall quantum well whose 1 -> 2 transition absorbs
vacuum wavelength lam has width L = sqrt(3 h lam / (8 m c)).
m = effective mass, E_n = level energy above the well bottom, E21 = E2 - E1.
Internal units: eV and nm; masses are in units of the free-electron mass.
Rough GaAs/AlGaAs parameters are used to size some of the neglected effects.
The charge term is the static shift of the level spacing only: the collective
(depolarization) shift of the absorption line and exchange are not computed.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

KIN = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/(2 m_e), eV nm^2
HC = sc.h * sc.c / sc.e * 1e9                      # eV nm
MASS, LAM = 0.067, 10000.0                         # chosen inputs, LAM in nm
BARRIER, MASS_B, GAP = 0.30, 0.09, 1.5             # rough: eV, -, eV
MASS_300K, MONOLAYER = 0.063, 0.283                # rough: -, nm
EPS_R, SHEET, TEMP = 12.9, 1e11, 300.0             # rough -, cm^-2, K


def width_formula(lam_nm, mass):
    lam_m = lam_nm * 1e-9
    return np.sqrt(3 * sc.h * lam_m / (8 * mass * sc.m_e * sc.c)) * 1e9


def hard_level(n, width, mass=MASS):
    return KIN / mass * (n * np.pi / width)**2


def fd_levels(step, mass_mid, potential, count):
    """Levels of -d/dz (KIN/m) d/dz + V with zero wave at both grid ends."""
    t = KIN / mass_mid / step**2
    return eigh_tridiagonal(t[:-1] + t[1:] + potential, -t[1:-1],
                            eigvals_only=True, select='i',
                            select_range=(0, count - 1))


def fd_hard(width, mass=MASS, count=3, cells=1000):
    return fd_levels(width / cells, np.full(cells, mass),
                     np.zeros(cells - 1), count)


def fd_finite(width, mass_well, count=2):
    inside, outside = 400, 600
    mass_mid = np.full(inside + 2 * outside, MASS_B)
    mass_mid[outside:outside + inside] = mass_well
    pot = np.full(len(mass_mid) + 1, BARRIER)
    pot[outside:outside + inside + 1] = 0.0
    pot[[outside, outside + inside]] = BARRIER / 2
    return fd_levels(width / inside, mass_mid, pot[1:-1], count)


def finite_level(n, width, gap=np.inf):
    """Bound level from matching the wave and (slope/mass) at the walls."""
    def mismatch(energy):
        mass_well = MASS * (1 + energy / gap)
        k = np.sqrt(mass_well * energy / KIN)
        kappa = np.sqrt(MASS_B * (BARRIER - energy) / KIN)
        return (k * width - (n - 1) * np.pi
                - 2 * np.arctan(mass_well * kappa / (MASS_B * k)))
    return brentq(mismatch, 1e-7, BARRIER * (1 - 1e-12), xtol=1e-13)


def nonparabolic_level(n, width):
    """Positive root of E (1 + E/GAP) = parabolic hard-wall energy."""
    return GAP / 2 * (np.sqrt(1 + 4 * hard_level(n, width) / GAP) - 1)


# --- the exercise itself ---
photon = HC / LAM
L = width_formula(LAM, MASS)
e1, e2, e3 = [hard_level(n, L) for n in (1, 2, 3)]
numeric = fd_hard(L)
assert np.allclose(numeric, [e1, e2, e3], rtol=3e-5)
lam_numeric = HC / (numeric[1] - numeric[0])
assert abs(lam_numeric / LAM - 1) < 3e-5
other = fd_hard(width_formula(5000.0, 0.04), 0.04)
assert abs(HC / (other[1] - other[0]) / 5000.0 - 1) < 3e-5
assert abs(L - 11.7) < 0.06                       # the value in the exercise
wrong_width = brentq(lambda w: fd_hard(w)[0] - photon, 4, 12)
assert abs(L / wrong_width - np.sqrt(3)) < 1e-4


# --- dipole length and sensitivity to width ---
def dipole(a, b):
    return quad(lambda z: 2 / L * np.sin(a * np.pi * z / L) * (z - L / 2)
                * np.sin(b * np.pi * z / L), 0, L)[0]


z12 = 16 * L / (9 * np.pi**2)
assert abs(abs(dipole(1, 2)) - z12) < 1e-8
assert abs(dipole(1, 3)) < 1e-8
slope = -2 * photon / L
up, down = fd_hard(L + 0.01), fd_hard(L - 0.01)
slope_numeric = ((up[1] - up[0]) - (down[1] - down[0])) / 0.02
assert abs(slope_numeric / slope - 1) < 1e-4
wide = fd_hard(L + MONOLAYER)
monolayer_shift = wide[1] - wide[0] - photon

# --- finite barrier, parabolic band ---
f1, f2 = finite_level(1, L), finite_level(2, L)
assert np.allclose(fd_finite(L, MASS), [f1, f2], atol=5e-5)
assert f2 - f1 < photon
L_barrier = brentq(lambda w: finite_level(2, w) - finite_level(1, w)
                   - photon, 6.0, L)
check = fd_finite(L_barrier, MASS)
assert abs(check[1] - check[0] - photon) < 5e-5

# --- nonparabolic band, hard walls ---
q1, q2 = nonparabolic_level(1, L), nonparabolic_level(2, L)
for n, energy in ((1, q1), (2, q2)):
    coupling = np.sqrt(GAP * KIN / MASS) * n * np.pi / L
    two_band = np.linalg.eigvalsh([[0, coupling], [coupling, -GAP]])[1]
    assert abs(two_band - energy) < 1e-10
    fixed = fd_hard(L, MASS * (1 + energy / GAP))[n - 1]
    assert abs(fixed - energy) < 1e-5
assert e2 - q2 > e1 - q1 > 0
L_nonpar = brentq(lambda w: nonparabolic_level(2, w)
                  - nonparabolic_level(1, w) - photon, 6.0, L)

# --- both effects together ---
L_both = brentq(lambda w: finite_level(2, w, GAP) - finite_level(1, w, GAP)
                - photon, 6.0, L)
b1, b2 = finite_level(1, L_both, GAP), finite_level(2, L_both, GAP)
for n, energy in ((1, b1), (2, b2)):
    fixed = fd_finite(L_both, MASS * (1 + energy / GAP))[n - 1]
    assert abs(fixed - energy) < 5e-5
assert L_both < L_barrier < L and L_both < L_nonpar < L

# --- static charge of electrons in subband 1, symmetric outer donors ---
cells = 2000
u = np.linspace(-L / 2, L / 2, cells + 1)
strength = sc.e / (sc.epsilon_0 * EPS_R) * 1e9 * SHEET * 1e-14   # eV/nm
charge_pot = -strength * (u**2 / (2 * L) + L / (4 * np.pi**2)
                          * (1 - np.cos(2 * np.pi * u / L)))
curvature = np.diff(charge_pot, 2) / (u[1] - u[0])**2
density1 = 2 / L * np.cos(np.pi * u / L)**2
density2 = 2 / L * np.sin(2 * np.pi * u / L)**2
assert np.allclose(curvature, -strength * density1[1:-1],
                   atol=1e-4 * strength / L)      # Poisson equation
charge_shift = np.sum(charge_pot * (density2 - density1)) * (u[1] - u[0])
bent = fd_levels(L / cells, np.full(cells, MASS), charge_pot[1:-1], 2)
flat = fd_hard(L, cells=cells)
full_shift = (bent[1] - bent[0]) - (flat[1] - flat[0])
assert abs(full_shift - charge_shift) < 2e-5

# --- thermal occupation of subband 2 ---
kT = sc.k * TEMP / sc.e
states = MASS * kT / (2 * np.pi * KIN) * 1e14     # spin included, cm^-2


def occupation(eta):
    return states * quad(lambda t: 1 / (np.exp(t - eta) + 1), 0, 50)[0]


eta1 = brentq(lambda x: occupation(x) + occupation(x - photon / kT)
              - SHEET, -10, 5)
ratio = occupation(eta1 - photon / kT) / occupation(eta1)
boltzmann = np.exp(-photon / kT)
assert abs(ratio / boltzmann - 1) < 0.10          # weak degeneracy remains


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Input wavelength", LAM / 1000, "um", 1)
show("Input effective mass", MASS, "m_e", 3)
show("Compton wavelength h/(m_e c)", sc.h / sc.m_e / sc.c * 1e12, "pm", 4)
show("Photon energy", photon * 1e3, "meV")
show("Width squared", L**2, "nm^2")
show("Hard-wall width", L, "nm", 3)
show("E1", e1 * 1e3, "meV")
show("E2", e2 * 1e3, "meV")
show("E3", e3 * 1e3, "meV")
show("Wavelength from diagonalization", lam_numeric / 1000, "um", 4)
show("Width if E1 is wrongly set to photon energy", wrong_width, "nm")
show("Dipole length z12", z12, "nm", 3)
show("Slope dE21/dL", slope * 1e3, "meV/nm")
show("Rough monolayer thickness", MONOLAYER, "nm", 3)
show("E21 shift for one extra monolayer", monolayer_shift * 1e3, "meV")
show("Rough barrier height", BARRIER, "eV")
show("Rough barrier mass", MASS_B, "m_e")
show("Finite barrier, same width: E1", f1 * 1e3, "meV", 1)
show("Finite barrier, same width: E2", f2 * 1e3, "meV", 1)
show("Finite barrier, same width: E21", (f2 - f1) * 1e3, "meV", 1)
show("Finite barrier: width for 10 um", L_barrier, "nm")
show("Rough gap in two-band relation", GAP, "eV", 1)
show("Nonparabolic hard walls, same width: E1", q1 * 1e3, "meV", 1)
show("Nonparabolic hard walls, same width: E2", q2 * 1e3, "meV", 1)
show("Nonparabolic hard walls, same width: E21", (q2 - q1) * 1e3, "meV", 1)
show("Nonparabolic hard walls: width for 10 um", L_nonpar, "nm")
show("Both effects: width for 10 um", L_both, "nm")
show("Both effects: E1 at that width", b1 * 1e3, "meV", 1)
show("Both effects: E2 at that width", b2 * 1e3, "meV", 1)
show("Both effects: width change from hard walls",
     100 * (L_both / L - 1), "percent", 1)
show("Rough room-temperature mass", MASS_300K, "m_e", 3)
show("Hard-wall width with that mass", width_formula(LAM, MASS_300K), "nm")
print(f"Rough sheet density: {SHEET:.1e} cm^-2")
show("Rough relative permittivity", EPS_R, "", 1)
show("Hard walls: static charge shift of E21", charge_shift * 1e3, "meV")
show("Temperature", TEMP, "K", 0)
show("Thermal energy kT", kT * 1e3, "meV")
show("Subband 2 to subband 1 population", 100 * ratio, "percent")
show("Boltzmann factor", 100 * boltzmann, "percent")
print("all assertions hold")
```

Printed output:

```
Input wavelength: 10.0 um
Input effective mass: 0.067 m_e
Compton wavelength h/(m_e c): 2.4263 pm
Photon energy: 123.98 meV
Width squared: 135.80 nm^2
Hard-wall width: 11.653 nm
E1: 41.33 meV
E2: 165.31 meV
E3: 371.95 meV
Wavelength from diagonalization: 10.0000 um
Width if E1 is wrongly set to photon energy: 6.73 nm
Dipole length z12: 2.099 nm
Slope dE21/dL: -21.28 meV/nm
Rough monolayer thickness: 0.283 nm
E21 shift for one extra monolayer: -5.81 meV
Rough barrier height: 0.30 eV
Rough barrier mass: 0.09 m_e
Finite barrier, same width: E1: 25.4 meV
Finite barrier, same width: E2: 100.7 meV
Finite barrier, same width: E21: 75.3 meV
Finite barrier: width for 10 um: 8.22 nm
Rough gap in two-band relation: 1.5 eV
Nonparabolic hard walls, same width: E1: 40.2 meV
Nonparabolic hard walls, same width: E2: 150.3 meV
Nonparabolic hard walls, same width: E21: 110.0 meV
Nonparabolic hard walls: width for 10 um: 10.90 nm
Both effects: width for 10 um: 7.79 nm
Both effects: E1 at that width: 45.7 meV
Both effects: E2 at that width: 169.6 meV
Both effects: width change from hard walls: -33.2 percent
Rough room-temperature mass: 0.063 m_e
Hard-wall width with that mass: 12.02 nm
Rough sheet density: 1.0e+11 cm^-2
Rough relative permittivity: 12.9
Hard walls: static charge shift of E21: -0.52 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Subband 2 to subband 1 population: 0.89 percent
Boltzmann factor: 0.83 percent
all assertions hold
```
